\section*{Donor binding energy from a 1s–2p line}

\section*{Problem}

A shallow donor binds one electron in a semiconductor. At low temperature an absorption line is measured and assigned to the transition from the 1s ground level to the 2p level. Its energy is $D=0.022$ eV. The effective Rydberg of the host is $R=0.029$ eV. Both values are rounded to the last digit shown.

\begin{enumerate}
\item Find the binding energy $E_b$ of the donor, assuming that the 2p level is isotropic and has no central-cell shift.
\item Find the central-cell shift of the 1s level. Decide whether the rounded data establish its sign.
\item Justify the assumption about 2p for a short-ranged central cell, and say when it fails.
\item State which mass must enter $R$, and estimate the error if the wrong one is used.
\end{enumerate}

The central-cell shift is the change of a level caused by the departure of the donor potential from a screened Coulomb potential close to the donor nucleus. Energies are measured from the conduction-band edge, so bound levels are negative and $E_b=-E_{1s}$.

\section*{Hints}

\begin{enumerate}
\item The line gives a difference of two levels. One further energy, measured from the band edge, turns it into a binding energy. Which of the two levels is known from $R$ alone?
\item Compare the probabilities of finding a 1s and a 2p electron within a small distance $b$ of the donor. How does each scale with $b$?
\item For the rounding errors, write both answers as linear functions of $D$ and $R$, and look at the signs of the coefficients.
\item A slow electron in a polar crystal carries a lattice distortion with it. Ask which inertia the bound electron has.
\end{enumerate}

\section*{Solution}

\subsection*{The two hydrogenic levels}

Let the host have an isotropic effective mass and a static permittivity $\varepsilon$. In effective atomic units the length unit is the effective Bohr radius $a$, the energy unit is $2R$, and the Hamiltonian away from the central cell is
\begin{equation}
H=\frac{p^2}{2}-\frac1r .
\end{equation}
With the wavefunction written as $u(r)Y_{lm}/r$, the radial equation is
\begin{equation}
-\frac12u''+\frac{l(l+1)}{2r^2}u-\frac1r u=Eu .
\end{equation}
For 2p take $l=1$ and $u=r^2e^{-r/2}$. Then $u'=(2r-r^2/2)e^{-r/2}$ and $u''=(2-2r+r^2/4)e^{-r/2}$. The left side becomes
\begin{equation}
\left[\left(-1+r-\frac{r^2}{8}\right)+1-r\right]e^{-r/2}
=-\frac18\,r^2e^{-r/2}.
\end{equation}
Hence $E_{2p}=-1/8$. Since $R$ is $1/2$ in these units, $E_{2p}=-R/4$.

For 1s take $l=0$ and $u=re^{-r}$, with $u''=(r-2)e^{-r}$. The left side is $(1-r/2-1)e^{-r}=-\frac12re^{-r}$, so the 1s level without a central cell lies at $-R$.

\subsection*{The binding energy}

Insert the 2p level between the ground level and the band edge:
\begin{align}
E_b&=0-E_{1s}\notag\\
&=(E_{2p}-E_{1s})+(0-E_{2p})\notag\\
&=D+\frac R4 .
\label{eq:binding}
\end{align}
The first bracket is the measured spacing, which already contains whatever shift the 1s level has. The second is the binding energy of 2p, which the assumption fixes. The numbers are
\begin{equation}
E_b=0.02200+\frac{0.02900}{4}=0.02200+0.00725
=0.02925\ \text{eV},
\end{equation}
or 29.25 meV, which is near 29.3 meV.

\subsection*{The 1s shift and its uncertainty}

Let $c$ be the lowering of the 1s level below its hydrogenic position, so that $E_{1s}=-R-c$. Then
\begin{equation}
c=E_b-R=D-\frac{3R}{4}=0.02200-0.02175=0.00025\ \text{eV}.
\end{equation}
A positive $c$ means a central cell that attracts the electron more strongly than the screened Coulomb potential alone.

Each input may be off by half a unit in its last digit, $0.0005$ eV. In $E_b$ the coefficients of $D$ and $R$ have the same sign, so the extremes occur when both inputs move together:
\begin{equation}
0.028625\ \text{eV}\le E_b\le0.029875\ \text{eV}.
\end{equation}
In $c$ the coefficients have opposite signs, so the extremes occur when the inputs move apart:
\begin{equation}
-0.000625\ \text{eV}\le c\le0.001125\ \text{eV}.
\end{equation}
Rounding alone leaves the binding energy uncertain by about 2 percent; errors in the model or in the choice of mass come on top of this. The central-cell shift is the small difference of two nearly equal numbers, and its interval includes zero. These data do not establish its sign.

Another route gives nearly the same binding energy for a different reason. If the whole spectrum followed $-R'/n^2$, with $R'$ fitted to the line, then $D=3R'/4$ and
\begin{equation}
R'=\frac{4D}{3}=0.02933\ \text{eV}.
\end{equation}
This also rounds to 29.3 meV. Substituting $D=3R/4+c$ shows the difference:
\begin{equation}
\frac{4D}{3}=R+\frac{4c}{3},\qquad
\frac{4D}{3}-E_b=\frac c3 .
\end{equation}
The scaling spreads the central-cell shift over the 2p level, contrary to the assumption. The two answers are close because $c$ is small here; for a donor with a large central-cell shift they separate.

\subsection*{Why 2p is the better reference level}

Model the central cell by an attractive well $-Ue^{-r^2/b^2}$, with $b$ in units of $a$. The normalized radial densities are $4r^2e^{-2r}$ for 1s and $r^4e^{-r}/24$ for 2p. If $b\ll1$, the factors $e^{-2r}$ and $e^{-r}$ are close to one throughout the well. To first order in $U$,
\begin{align}
\Delta E_{1s}&\simeq-4U\int_0^\infty r^2e^{-r^2/b^2}\,dr
=-\sqrt\pi\,Ub^3,\\
\Delta E_{2p}&\simeq-\frac U{24}\int_0^\infty r^4e^{-r^2/b^2}\,dr
=-\frac{\sqrt\pi}{64}Ub^5 .
\end{align}
The integrals are $\sqrt\pi\,b^3/4$ and $3\sqrt\pi\,b^5/8$. The ratio is therefore
\begin{equation}
\frac{\Delta E_{2p}}{\Delta E_{1s}}\simeq\frac{b^2}{64}.
\end{equation}
The 2p wavefunction vanishes at the donor, and this supplies the extra factor $b^2$.

For a well range of 2.0 angstrom and $a=24.44$ angstrom, the formula gives $1.047\times10^{-4}$. Diagonalization of the radial problem, with $U$ adjusted to reproduce $D$, gives $1.077\times10^{-4}$ and a binding energy of $0.02925$ eV. The 2p level is lowered by only about $3\times10^{-8}$ eV.

The 2s level is less well protected. Its radial density near the origin is $r^2/2$, against $4r^2$ for 1s, so its shift is $1/8$ of the 1s shift to first order; the diagonalization gives $0.1242$. If the same line ended on 2s instead, then $D=3R/4+c-c/8$. This would give $c=(8/7)(0.00025)=0.00029$ eV and $E_b=R+c=0.02929$ eV.

The protection of 2p relies on a short range. For a well of range $2a=48.9$ angstrom, again adjusted to give the same $D$, the true binding energy exceeds $D+R/4$ by $0.000032$ eV. This excess is the lowering of 2p, which is no longer negligible beside $c$.

\subsection*{Which mass belongs in $R$}

In a polar crystal the electron couples to longitudinal optical phonons. Take units in which $\hbar$, the phonon energy and twice the bare band mass equal one, and let $\alpha$ be the dimensionless Fröhlich coupling constant. The squared coupling is $4\pi\alpha/k^2$ per unit volume. Emission of a phonon of wavevector $\mathbf k$ raises the energy by $(\mathbf p-\mathbf k)^2+1-p^2=1+k^2-2\mathbf k\cdot\mathbf p$. Second-order perturbation theory gives
\begin{equation}
E(p)=p^2-\int\frac{d^3k}{(2\pi)^3}\,
\frac{4\pi\alpha}{k^2}\,
\frac1{1+k^2-2\mathbf k\cdot\mathbf p}.
\end{equation}
Expand the last fraction to order $p^2$. The linear term vanishes on averaging over angles, and $(2\mathbf k\cdot\mathbf p)^2$ averages to $4k^2p^2/3$. The angular integral leaves a prefactor $2\alpha/\pi$:
\begin{align}
E(p)&\simeq p^2-\frac{2\alpha}{\pi}\int_0^\infty dk
\left[\frac1{1+k^2}+\frac{4p^2}{3}\frac{k^2}{(1+k^2)^3}\right]\notag\\
&=p^2-\frac{2\alpha}{\pi}
\left[\frac\pi2+\frac{4p^2}{3}\frac\pi{16}\right]
=-\alpha+p^2\left(1-\frac\alpha6\right).
\end{align}
The constant moves the band edge, from which all energies are measured. The factor of $p^2$ is an inverse mass, so to first order in $\alpha$ the mass grows by the factor $1+\alpha/6$.

A slow bound electron has this dressed mass, and $R$ is proportional to the mass. If the quoted $R$ had been computed from a bare mass, it should be raised by $\alpha R/6$. The coupling constant follows from the static and high-frequency permittivities $\varepsilon$ and $\varepsilon_\infty$, the mass $m$ in electron masses and the phonon energy $\hbar\omega$. With the rough material values given in the next section,
\begin{equation}
\alpha=\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right)
\sqrt{\frac{(13.6\ \text{eV})\,m}{\hbar\omega}}
=\left(\frac1{5.35}-\frac1{10.16}\right)
\sqrt{\frac{13.6\times0.22}{0.091}}\simeq0.507 .
\end{equation}
With $D$ fixed, the inferred binding energy would rise by a quarter of the change in $R$:
\begin{equation}
\delta E_b=\frac{\alpha R}{24}
=\frac{0.507\times0.029}{24}=0.0006\ \text{eV}.
\end{equation}
At the same time $c=D-3R/4$ would fall by $\alpha R/8=0.0018$ eV and become negative. The definition of $R$ therefore matters more to $c$ than to $E_b$. Corrections of higher order in $R$ over the phonon energy are not included.

\subsection*{The numbers beside a real material}

The inputs lie in the regime of shallow donors in gallium nitride, a material for power and radio-frequency devices. The rough values used are a mass of 0.22 electron masses, a high-frequency permittivity of 5.35 and an optical phonon energy of 0.091 eV. Since $R=(13.6\ \text{eV})\,m/\varepsilon^2$, with $m$ in electron masses, the mass and $R$ together imply a static permittivity of 10.16, which is plausible for this material. The effective Bohr radius used above is then $a=(0.529\ \text{angstrom})\,\varepsilon/m$, about 24.4 angstrom. A host may also be anisotropic; for the permittivity ratio assumed in the first variation below, this moves the inferred $E_b$ by up to about $0.0002$ eV. Real samples also contain charged impurities. For an acceptor density $N_A=10^{15}$ cm$^{-3}$ at low temperature, each acceptor has taken an electron from a donor, which leaves $2N_A$ charged centres. The radius of a sphere containing one of them on average is 492 angstrom, and a unit charge at that distance produces a field $F=5.85\times10^{-4}$ MV/cm. Such fields broaden the line, as estimated next.

The field mixes the 2s and 2p$_0$ states, where the subscript is the angular momentum along the field. Their radial functions are $(1-r/2)e^{-r/2}/\sqrt2$ and $re^{-r/2}/(2\sqrt6)$, and the angular factor is $1/\sqrt3$. Thus
\begin{equation}
\langle2s|z|2p_0\rangle
=\frac1{\sqrt3}\,\frac1{4\sqrt3}
\int_0^\infty\left(r^4-\frac{r^5}{2}\right)e^{-r}\,dr
=\frac{24-60}{12}=-3 .
\end{equation}
If 2s and 2p$_0$ are treated as degenerate, they split by $\pm3eFa=\pm0.0004$ eV. This is larger than the apparent $c$. For a uniform field the splitting is symmetric to first order and broadens the line without moving its centre. The field of a single charge at 492 angstrom is not quite uniform. To first order its gradient shifts 2p$_0$ by about $0.00009$ eV, up or down according to the sign of the charge, and the other two 2p states by half as much in the opposite direction. The splitting is then no longer symmetric, but these shifts cancel in the equally weighted mean of the three 2p states. In a uniform field of this size, the second-order shifts lower the mean 1s--2p spacing, averaged equally over the three field directions, by about $0.00003$ eV. The centre of the absorption line also depends on how the field changes the line strengths, which is not calculated here. For randomly placed, uncorrelated charges the median field is about twice the value used here. In a uniform field of that size the top of the barrier derived below lies at about $-0.0081$ eV, beneath the unperturbed $n=2$ level at $-0.00725$ eV, so the second-order estimate should not be extended to it. These are estimates at single fields, not a calculated line shape.

The field inside a device matters in another way. Along the field direction the potential energy is $-k/x-eFx$, where $k=2Ra$ is the Coulomb strength. Its maximum lies at $x=\sqrt{k/(eF)}$ and has the value $-2\sqrt{keF}$. Setting this equal to $-E_b$ gives
\begin{equation}
eF=\frac{E_b^2}{4k},\qquad F=0.015\ \text{MV/cm}.
\end{equation}
At this field the classical barrier has disappeared, if the field shift of the ground level is ignored; tunnelling can ionize the donor at lower fields. A rough breakdown field of 3 MV/cm is about 200 times larger. In this model $E_b$ therefore describes donors in weak-field regions, not those in a region blocking a field near breakdown.

\section*{Variation 1: an anisotropic host}

\textbf{Question.} The mass is isotropic, but the static permittivity along the crystal axis is 1.1 times that across it. Keep $D$ and $R$ fixed. How does $E_b$ depend on which 2p state the line reaches?

\textbf{Solution.} Let $\varepsilon_\parallel$ and $\varepsilon_\perp$ be the permittivities along and across the axis $z$. The potential of a point charge obeys
\begin{equation}
\left[\varepsilon_\perp(\partial_x^2+\partial_y^2)
+\varepsilon_\parallel\partial_z^2\right]\phi=0
\end{equation}
away from the charge. Setting $z=\sqrt{\varepsilon_\parallel/\varepsilon_\perp}\,z'$ makes the operator isotropic, so $\phi\propto1/r'$. The same substitution multiplies the kinetic term along the axis by $g=\varepsilon_\perp/\varepsilon_\parallel=1/1.1$. The anisotropy has moved from the potential into the mass.

Choose units in which the mean inverse mass is one. Write the inverse masses as $1+\eta/3$ across the axis and $1-2\eta/3$ along it. Their ratio must be $g$:
\begin{equation}
1-\frac{2\eta}{3}=g\left(1+\frac\eta3\right)
\quad\Rightarrow\quad
\eta=\frac{3(1-g)}{2+g}=0.09375 .
\end{equation}
Here $R$ denotes the Rydberg for this mean inverse mass. The perturbation is
\begin{equation}
H'=-\frac\eta2\left(p_z^2-\frac{p^2}{3}\right)
=-\eta\,\frac{p^2}{2}\left(\cos^2\theta_p-\frac13\right),
\end{equation}
where $\theta_p$ is the angle of the momentum from the axis. By the virial theorem the mean kinetic energy of 2p is $R/4$. A wavefunction has the same angular dependence in momentum space as in position space. The mean of $\cos^2\theta_p$ is therefore $3/5$ for 2p$_0$ and $1/5$ for 2p$_\pm$, which gives
\begin{equation}
\Delta E(2p_0)=-\frac{4\eta}{15}\frac R4,\qquad
\Delta E(2p_\pm)=+\frac{2\eta}{15}\frac R4 .
\end{equation}
The sum over the three states is zero. The isotropic formula therefore holds to first order for their equally weighted mean. For 1s the mean of $\cos^2\theta_p$ is $1/3$ and the first-order shift vanishes.

Diagonalization at the full $\eta$ gives binding energies of $0.00744$ eV for 2p$_0$ and $0.00716$ eV for 2p$_\pm$; the first-order values are $0.00743$ and $0.00716$ eV. Adding $D$ gives
\begin{equation}
E_b=0.02944\ \text{eV (2p}_0),\qquad
E_b=0.02916\ \text{eV (2p}_\pm).
\end{equation}
The difference, $0.00028$ eV, is as large as the apparent central-cell shift. Interpreting $c$ requires knowing which component was measured.

\section*{Variation 2: carriers in a compensated layer}

\textbf{Question.} A layer has $N_D=10^{16}$ donors and $N_A=10^{15}$ acceptors per cm$^3$. How strongly does its electron density $n$ at 300 K depend on the difference between $E_b$ and $R$?

\textbf{Solution.} Let $\mu$ be the chemical potential and $T$ the temperature. A neutral donor has two spin states, so the ratio of neutral to ionized donors is $N^0/N^+=2e^{(\mu+E_b)/k_BT}$. For a nondegenerate electron gas $n=N_ce^{\mu/k_BT}$, where $N_c$ is the effective density of conduction-band states. Eliminating $\mu$ gives
\begin{equation}
\frac{nN^+}{N^0}=K,\qquad
K=\frac{N_c}{2}e^{-E_b/k_BT}.
\end{equation}
All acceptors are filled, so charge neutrality requires $N^+=n+N_A$, and hence $N^0=N_D-N_A-n$. Therefore
\begin{equation}
n(n+N_A)=K(N_D-N_A-n).
\end{equation}
With $N_c=2.589\times10^{18}$ cm$^{-3}$ and $k_BT=0.02585$ eV, $K=4.2\times10^{17}$ cm$^{-3}$. The positive root is $n=8.794\times10^{15}$ cm$^{-3}$. Full Fermi statistics change it by less than 0.01 percent, so degeneracy is unimportant here.

Replacing $E_b$ by $R$ gives $n=8.796\times10^{15}$ cm$^{-3}$, a change of about 0.02 percent. The density is insensitive because $K\gg N_D$: almost all the electrons that the acceptors have not taken are already free. In the limit $K\to\infty$, $n\to N_D-N_A$ whatever the binding energy.

Counting excited donor levels as bound changes the result more. The four $n=2$ orbitals lie above 1s by about $D$, so they multiply the weight of a neutral donor by $1+4e^{-D/k_BT}=2.71$ and divide $K$ by the same factor. The density falls to $8.48\times10^{15}$ cm$^{-3}$, about 3.6 percent below the ground-level result. This is not a converged sum: higher levels are omitted, and in a real layer screening and neighbouring donors limit how many remain bound. The $n=2$ binding energy, about $R/4$, is also well below $k_BT$. The donor's attraction then changes the continuum states too, which largely cancels the weight of these levels. The 3.6 percent therefore shows how much the count depends on what is called bound; it is not a prediction of the measured density. The ground level needs the same caution, because $E_b$ is only about $1.1\,k_BT$. The densities above compare simple counting models, and their last digits should not be read as predictions for a real layer.

The spectroscopic measurement is different. At 10 K the ratio of 2p to 1s population is $3e^{-D/k_BT}=2.5\times10^{-11}$, so the line starts from the ground level. At 300 K the same ratio is 1.28. The remaining computed values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Measured 1s-2p spacing D: 0.02200 eV
Effective Rydberg R: 0.02900 eV
2p binding R/4: 0.00725 eV
Donor binding E_b: 0.02925 eV
Donor binding E_b, converted: 29.25 meV
Apparent 1s central-cell lowering: 0.00025 eV
Wrong scaling result 4D/3: 0.02933 eV
Half unit of input rounding: 0.00050 eV
E_b lower rounding limit: 0.028625 eV
E_b upper rounding limit: 0.029875 eV
1s lowering, lower limit: -0.000625 eV
1s lowering, upper limit: 0.001125 eV
Rough effective mass: 0.22 electron masses
Static permittivity from R and mass: 10.16
Effective Bohr radius: 24.44 angstrom
Central-cell well range b: 2.0 angstrom
Fitted well depth U: 0.2978 eV
Binding by diagonalization: 0.0292500 eV
2s/1s shift ratio, numerical: 0.1242
2p/1s shift ratio, numerical: 1.077e-04
2p/1s shift ratio, formula: 1.047e-04
Wide-well range: 48.9 angstrom
Wide-well error of inferred E_b: 0.000032 eV
Permittivity ratio along/across: 1.10
Anisotropy parameter eta: 0.09375
2p0 binding with anisotropy: 0.007441 eV
2p+- binding with anisotropy: 0.007164 eV
E_b if line ends on 2p0: 0.029441 eV
E_b if line ends on 2p+-: 0.029164 eV
High-frequency permittivity: 5.35
Optical phonon energy: 0.091 eV
Polaron coupling alpha: 0.507
Polaron mass coefficient, numerical: 0.1674
E_b rise if R used a bare mass: 0.000613 eV
Donor density: 1.0e+16 cm^-3
Acceptor density: 1.0e+15 cm^-3
Typical distance to a charge: 492 angstrom
Typical field of charges: 5.85e-04 MV/cm
2s-2p dipole, numerical: 3.0000 effective Bohr radii
Stark half-splitting of n=2: 0.000429 eV
Field removing donor barrier: 0.0151 MV/cm
Rough breakdown field: 3.0 MV/cm
Cold measurement temperature: 10 K
2p/1s population, cold: 2.45e-11
Temperature of use: 300 K
2p/1s population, in use: 1.281
Thermal energy in use: 0.02585 eV
Conduction-band density N_c: 2.589e+18 cm^-3
Electrons, ground level only: 8.7938e+15 cm^-3
Electrons, full Fermi statistics: 8.7935e+15 cm^-3
Electrons, n=2 levels included: 8.4789e+15 cm^-3
Electrons if E_b were R: 8.7957e+15 cm^-3
\end{verbatim}
